Why the Si-Si stretch of trans-bent disilene mixes with trans-wagging

**What goes wrong**

Suppose the silicon-silicon stretching frequency of disilene, H2Si=SiH2, is turned into a force constant as if the molecule were two silicon atoms on a spring. For the trans-bent molecule computed below this gives 253 N/m. Replacing hydrogen by deuterium gives 210 N/m, 17% less, although the electronic energy surface has not changed.

Comparing bent with planar disilene is no safer. The squared frequency suggests that the bent bond is 9% softer, the stretching force constant says 11%, and the force constant with all other coordinates relaxed says 22%. These figures disagree because the Si-Si distance is coupled to other coordinates: they take part in the vibration, and they also adjust when the bond is stretched slowly. One possible partner, the symmetric trans-wag, is available in the bent molecule and forbidden in the planar one.

**Coordinates and symmetry**

Let the molecule keep its inversion centre, and describe it by four coordinates:

- R, the Si-Si distance;
- r, the Si-H distance;
- α, half the HSiH angle;
- θ, the angle between the Si-Si axis and the bisector of each HSiH group.

The two ends bend to opposite sides, so θ is the trans-wag. Put z along the Si-Si axis, y in the mean molecular plane and x normal to it.

The bent molecule has the C2h operations E, C2(y), i and σ(xz). Their characters for the 18 atomic displacements are 18, 0, 0 and 2, because σ(xz) leaves only the two silicon atoms in place. The number of totally symmetric displacements is

(18 + 0 + 0 + 2)/4 = 5.

One of them is rotation about y, which leaves four vibrations, described by R, r, α and θ.

Planarity adds σ(yz), σ(xy), C2(z) and C2(x), with characters 6, 0, −2 and 0. The count becomes

(18 + 2 + 6 − 2)/8 = 3,

and no rotation or translation is among them. The wag has dropped out: σ(yz), reflection in the molecular plane, changes θ into −θ and leaves R, r and α alone.

**The coupling in the potential**

The reflected structure has the same energy, so at fixed r and α the energy is even in θ:

E(R,θ) = E0(R) + a(R)θ²/2 + b(R)θ⁴/4 + …

Differentiating once with respect to R and once with respect to θ gives the coupling constant

F_Rθ = a′(R)θ + b′(R)θ³ + …

It vanishes at θ = 0. At a bent minimum θ0 it is in general nonzero, because the force along the bond depends on how far the ends are bent. The same argument removes the couplings of θ to r and α in the plane.

This is a statement about harmonic coupling. The cubic term a′(R)(δR)θ²/2 survives in planar geometry and links the stretch to two quanta of the wag.

**The coupling in the kinetic energy**

Let p_i be the momentum conjugate to coordinate q_i, and let s_i(A) be the gradient of q_i with respect to the position of atom A. Atom A then has momentum Σ_i p_i s_i(A), and the kinetic energy is

T = ½ Σ_ij G_ij p_i p_j,  G_ij = Σ_A s_i(A)·s_j(A)/m_A.

Translation and overall rotation do not enter, since internal coordinates are unchanged by them.

Let x̂ and ẑ be unit vectors, with ẑ pointing from Si2 to Si1. From Si1 to the midpoint of its hydrogens the direction is u = sinθ x̂ + cosθ ẑ, and the distance is d = r cosα. The direction of increasing θ is n = cosθ x̂ − sinθ ẑ. For the distance R,

s_R(Si1) = ẑ,  s_R(Si2) = −ẑ.

The angle θ1 at Si1 is the direction of u minus the direction of the axis. Moving Si1 by δ turns u by −n·δ/d and the axis by x̂·δ/R. Moving Si2 turns the axis the other way, and each hydrogen moves the midpoint by half its own displacement. Hence

s_θ1(Si1) = −n/d − x̂/R
s_θ1(Si2) = x̂/R
s_θ1(H) = n/(2d).

With M the silicon mass, and with ẑ·x̂ = 0 and ẑ·n = −sinθ,

G_Rθ1 = (1/M)[ẑ·(−n/d − x̂/R) − ẑ·x̂/R] = sinθ/(M d).

Inversion gives the same value at the other end, so the average θ = (θ1 + θ2)/2 has

G_Rθ = sinθ/(M d).

The geometry explains the sine. If a silicon atom moves outward along the axis while its hydrogens stay put, it moves partly across the bisector of a bent end and changes θ. In a planar end it moves along the bisector and does not.

The other two coordinates are treated alike. Moving Si1 by δ changes the mean Si-H length at that end by −cosα u·δ and α by sinα u·δ/r. Therefore

G_Rr = −cosθ cosα/M,  G_Rα = cosθ sinα/(M r).

In the couplings of r and α to θ the hydrogen terms vanish, because the hydrogen gradients of r and α are perpendicular to n. The silicon terms give

G_rθ = cosα sinθ/(M R),  G_αθ = −sinα sinθ/(M r R).

Every coupling to the wag carries sinθ and vanishes in the plane. G_Rr and G_Rα do not, so the planar stretch is still mixed with Si-H stretching and HSiH scissoring. Planarity removes one contaminant, not all of them.

**How the two couplings combine**

Keep R and θ, and drop the force constants that involve r and α. The equations of motion are q̈ = −GFq. Define the uncoupled frequencies and two dimensionless couplings:

ω_R² = G_RR F_RR,  ω_θ² = G_θθ F_θθ
f = F_Rθ/√(F_RR F_θθ),  g = G_Rθ/√(G_RR G_θθ).

The elements of GF are

(GF)_RR = ω_R² + fg ω_R ω_θ
(GF)_θθ = ω_θ² + fg ω_R ω_θ
(GF)_Rθ = √(G_RR F_θθ) (f ω_R + g ω_θ)
(GF)_θR = √(G_θθ F_RR) (f ω_θ + g ω_R).

The eigenvalues of a 2×2 matrix are half its trace, plus or minus the root of the squared half-difference of the diagonal plus the product of the off-diagonal elements:

ω±² = (ω_R² + ω_θ²)/2 + fg ω_R ω_θ ± √D
D = [(ω_R² − ω_θ²)/2]² + ω_R ω_θ (f ω_R + g ω_θ)(f ω_θ + g ω_R).

If f and g have opposite signs, the two couplings work against each other. Symmetry therefore permits mixing without fixing its size.

**Numbers for Si2H4**

The energy surface was computed in the local density approximation (Slater exchange, VWN correlation) with the 6-31G* basis and density fitting. Both structures were optimized, and the force constants came from finite differences of analytic gradients. All four coordinates were kept. The words "minimum" and "saddle point" below refer to these coordinates; distortions outside them were not tested.

Bent minimum:
- R = 2.167 Å, r = 1.500 Å, HSiH = 111.9°, θ = 31.9°
- F_RR = 266 N/m, F_Rθ = −2.54 nN/rad, F_θθ = 0.223 aJ/rad²
- symmetric modes: 321, 554, 888 and 2155 cm⁻¹

Planar stationary point:
- R = 2.140 Å, r = 1.494 Å, HSiH = 115.8°
- F_RR = 299 N/m, F_Rθ = 0, F_θθ = −0.078 aJ/rad²
- Si-Si stretch at 579 cm⁻¹; the wag is imaginary, 252i cm⁻¹

The planar structure is a saddle point at this level, a reference rather than a molecule to be observed.

All these values come from one modest integration grid, and their grid error is not known. Soft quantities, such as F_θθ and the wag frequencies, are the most exposed to it, so their last digits should not be relied on.

The negative F_Rθ means that bending favours a longer bond. Flattening the bent molecule with R, r and α held fixed gives an average F_Rθ of −1.56 nN/rad over the path. Since θ0 = 0.557 rad, the bond is then under a contracting force of 1.56 × 0.557 = 0.87 nN. Dividing by 299 N/m predicts a shortening of 0.029 Å; full optimization gives 0.027 Å.

For the stretch at 554 cm⁻¹, the wag couplings in F, in G or in both can be set to zero while everything else is held fixed:

- both off: 549 cm⁻¹
- G coupling alone: 555 cm⁻¹
- F coupling alone: 581 cm⁻¹
- both on: 554 cm⁻¹

The potential coupling alone raises the stretch by 32 cm⁻¹, yet the two together raise it by only 5 cm⁻¹.

The two-coordinate formula shows why. The bent geometry gives g = 0.129, and the force constants give

f = −2.54/√(266 × 0.223) = −0.33,

the units cancelling because 1 N/m × 1 aJ = 1 nN². To obtain ω_θ, G_θθ is needed. Summing the products of the gradients given above, with m the hydrogen mass, yields

G_θθ = 1/(4m d²) + [1/d² + 4cosθ/(d R) + 4/R²]/(2M).

With d = 0.840 Å this is 0.426 u⁻¹ Å⁻², so ω_θ corresponds to 401 cm⁻¹. With G_RR = 2/M, ω_R corresponds to 569 cm⁻¹. The two factors in D become

f ω_R + g ω_θ = −188 + 52 = −136 cm⁻¹
f ω_θ + g ω_R = −132 + 73 = −59 cm⁻¹.

Each is reduced by the opposite sign of g. The upper frequency is 594 cm⁻¹ with f alone, 573 cm⁻¹ with g alone and 569 cm⁻¹ with both, the same pattern as in the full calculation.

In mechanical terms, a stretched bond pushes θ towards stronger bending through the potential. The restoring force on the silicon atoms, as it pulls them inward, drives θ the other way. This division into F and G parts belongs to the chosen coordinates; the final frequencies do not depend on it.

**What the frequency responds to**

Let L be a normal mode, with FL = λG⁻¹L, LᵀG⁻¹L = 1 and λ = ω². For a small change of F at fixed masses and geometry, dλ = Lᵀ(dF)L. The relative response of λ to a diagonal force constant is therefore

S_i = F_ii L_i²/λ.

The frequency changes by half as much. The S_i need not add to one, because off-diagonal constants contribute too.

For the bent stretch, S_R = 0.86 and S_θ = 0.026. A 10% increase in F_θθ raises this frequency by about 0.13%, or 0.7 cm⁻¹. For the planar stretch, S_R = 0.96 and S_θ = 0. The admixture is plainer in the mode at 321 cm⁻¹, which is mainly wag but has S_R = 0.26: part of the information about the bond sits in a band that would not be labelled a stretch.

The drop from 579 to 554 cm⁻¹ on bending should not be blamed on mixing. F_RR falls by 11%. With an average S_R of 0.91 this lowers the frequency by ½ × 0.91 × ln(299/266) ≈ 5%, or 30 cm⁻¹, slightly more than the whole drop. The wag coupling acts in the opposite direction.

**Deuterium as a diagnostic**

In Si2D4 the bent stretch lies at 505 cm⁻¹ and the planar one at 529 cm⁻¹, shifts of −49 and −50 cm⁻¹. The planar shift cannot come from the wag, so a large isotope shift is no evidence of wag mixing.

If the planar SiH2 groups moved as rigid blocks, the frequency would scale as the inverse root of their mass:

√[(27.98 + 2 × 1.008)/(27.98 + 2 × 2.014)] = 0.968.

That accounts for less than 20 of the 50 cm⁻¹. The rest requires the groups to deform, mainly by scissoring. Accordingly, the response of the planar stretch to the HSiH-angle constant rises from 0.016 to 0.29 on deuteration. In the bent molecule it rises from 0.004 to 0.19, while S_θ falls to 0.009.

**A relaxed force constant, and its limits**

A static alternative is to stretch R slowly and let the other coordinates adjust. Minimizing the quadratic energy over them gives

k_relaxed = 1/(F⁻¹)_RR.

It does not depend on mass or on how the other coordinates are defined. It is 231 N/m for the bent molecule. Relaxing the wag alone lowers F_RR by

F_Rθ²/F_θθ = 2.54²/0.223 = 29 N/m,

most of the total reduction of 36 N/m. In the planar structure the wag is uncoupled, and k_relaxed is 297 N/m, close to F_RR. Because that structure is a saddle point, this value applies only if the molecule is kept planar; left free, it would bend.

This constant is no pure bond measure either. Consider weak bending in the quartic expansion, with r and α held fixed. Let b > a′²/(2F_RR), which the bent structure needs in order to be a minimum when R can relax. This minimum satisfies a + bθ0² = 0, so

F_θθ = a + 3bθ0² = 2bθ0²,  F_Rθ ≈ a′θ0.

The reduction F_Rθ²/F_θθ tends to a′²/(2b), which does not vanish as θ0 → 0. The coupling term in D does vanish, as θ0², because f stays finite while g and ω_θ are both proportional to θ0. Near the onset of bending, the slow response of the bond therefore softens abruptly while the stretching frequency changes continuously, without a jump. The soft wag follows a slow pull but not a fast vibration.

**What to do in practice**

1. Establish whether the structure is bent, and whether the planar form is a minimum or a saddle point.
2. Report S_i for every low symmetric mode, not just the one called the stretch.
3. Compare F_RR or k_relaxed across a series, state which, and use the same level of theory throughout. Both are curvatures at the minimum; bond strength in the sense of dissociation needs a dissociation energy.
4. Check whether the wag is harmonic. Here the planar form lies only about 290 cm⁻¹ above the minimum, less than one wag quantum of about 320 cm⁻¹. The harmonic wag frequency, and the mixing derived from it, are therefore rough for the parent molecule, where motion through the planar form matters.

The calculation also leaves out exact exchange, nonlocal correlation and multireference effects, and the numbers above come from a single modest basis set. Reoptimizing the bent molecule with a triple-zeta basis (def2-TZVP without f functions) changes R from 2.167 to 2.154 Å and θ from 31.9° to 30.9°. The basis-set errors of the force constants, the frequencies and the energy of the planar form are unknown. With so small an energy difference, another electronic-structure method may also change the bending angle noticeably, and the coupling with it. Substituted disilenes add further symmetric coordinates, such as stretches and bends of the groups attached to silicon, so these numbers should not be carried over to them. The symmetry argument carries over if the substituted molecule keeps the inversion centre and the planar form keeps its reflection plane.
